# The Tsu-Esaki tunnelling current and its logarithmic supply function

## 1. Result and setting

Two electrodes are separated by a thin barrier normal to \(x\). Both have the same isotropic parabolic mass \(m\). Energies are measured from the band bottom of the emitter, whose Fermi level is \(\mu\). A bias \(V>0\) lowers the collector's band bottom to \(-eV\) and its Fermi level to \(\mu-eV\), with \(e>0\) the elementary charge. The net current density is

\[
J=\frac{e m}{2\pi^2\hbar^3}\int_0^\infty D(E_x)\,N(E_x)\,dE_x , \tag{1}
\]

\[
N(E_x)=k_BT\,\ln\frac{1+e^{(\mu-E_x)/k_BT}}{1+e^{(\mu-eV-E_x)/k_BT}} . \tag{2}
\]

Here \(E_x\) is the energy of motion normal to the layers, \(D\) is the transmission probability, and \(N\), an energy, is the supply function. \(J\) is a magnitude: electrons flow from emitter to collector, and the conventional current runs the other way. Spin is included, and there is one band valley.

The assumptions are:

- Tunnelling is coherent and elastic, and the wavevector \(\mathbf k_\parallel\) parallel to the layers is conserved.
- Each electrode injects electrons with its own equilibrium Fermi distribution.
- The transverse mass is \(m\) in every layer, the barrier included.

The third condition does not follow from parabolic electrodes and conserved \(\mathbf k_\parallel\). Part 2 shows why it is needed.

## 2. When the transmission depends on one energy

In an electrode the energy above the band bottom is \(\hbar^2(k_x^2+k_\parallel^2)/2m\). Define the transverse energy \(\varepsilon=\hbar^2k_\parallel^2/2m\) and write the total energy as \(E=E_x+\varepsilon\).

Let the barrier have potential \(U(x)\), normal mass \(m_b\) and transverse mass \(m_t\). Since \(\mathbf k_\parallel\) is conserved, the wavefunction is \(e^{i\mathbf k_\parallel\cdot\mathbf r_\parallel}\psi(x)\), with

\[
-\frac{\hbar^2}{2}\frac{d}{dx}\!\left(\frac1{m_b}\frac{d\psi}{dx}\right)
+\left[U+\frac{\hbar^2k_\parallel^2}{2m_t}\right]\psi=(E_x+\varepsilon)\psi .
\]

The transverse term in the bracket equals \(\varepsilon m/m_t\). Moving \(\varepsilon\) to the left gives

\[
-\frac{\hbar^2}{2}\frac{d}{dx}\!\left(\frac1{m_b}\frac{d\psi}{dx}\right)
+\left[U-\varepsilon\left(1-\frac{m}{m_t}\right)\right]\psi=E_x\psi . \tag{3}
\]

If \(m_t=m\), the transverse energy drops out and \(D\) depends on \(E_x\) alone. The normal mass \(m_b\) may still differ from \(m\). If \(m_t>m\), an electron with transverse motion meets a lower effective barrier; if \(m_t<m\), a higher one. Then \(D=D(E_x,\varepsilon)\), and the integral over \(\varepsilon\) cannot be done without knowing \(D\).

## 3. The transmission is the same in both directions

At the interfaces \(\psi\) and \(\psi'/\text{mass}\) are continuous. Consider two solutions with the same \(E_x>0\), and let \(k\) and \(q\) be the normal wavevectors in emitter and collector:

- \(\psi_1\), incident from the emitter: \(e^{ikx}+re^{-ikx}\) on the left, \(te^{iqx}\) on the right.
- \(\psi_2\), incident from the collector: \(t'e^{-ikx}\) on the left, \(e^{-iqx}+r'e^{iqx}\) on the right.

The quantity \(W=(\psi_1\psi_2'-\psi_2\psi_1')/\text{mass}\) does not depend on \(x\): inside a layer the wave equation makes its derivative vanish, and at an interface both factors of each product are continuous. On the left,

\[
mW=(e^{ikx}+re^{-ikx})(-ikt'e^{-ikx})-t'e^{-ikx}(ike^{ikx}-ikre^{-ikx})=-2ikt' ,
\]

because the terms with \(r\) cancel. On the right the terms with \(r'\) cancel in the same way, leaving \(mW=-2iqt\). Hence \(kt'=qt\).

Transmission is the ratio of transmitted to incident flux, and flux is velocity times squared amplitude. Therefore

\[
D_{\rightarrow}=\frac qk|t|^2,\qquad
D_{\leftarrow}=\frac kq|t'|^2=\frac kq\,\frac{q^2}{k^2}|t|^2=\frac qk|t|^2 .
\]

The two are equal. Collector electrons with \(-eV<E_x<0\) find a decaying wave in the emitter. Such a wave carries no flux, so they are totally reflected. This is why the integral in (1) starts at zero.

## 4. From wavevectors to normal energy

There are \(2\,d^3k/(2\pi)^3\) states per unit volume, the 2 being for spin. Those moving towards the barrier carry the one-way current

\[
J_L=2e\int_{k_x>0}\frac{d^3k}{(2\pi)^3}\,\frac{\hbar k_x}{m}\,D\,f_L(E),
\qquad f_L(E)=\frac1{1+e^{(E-\mu)/k_BT}} .
\]

From \(E_x=\hbar^2k_x^2/2m\) we have \(dE_x=(\hbar^2k_x/m)\,dk_x\), and so

\[
\frac{\hbar k_x}{m}\,dk_x=\frac{dE_x}{\hbar}. \tag{4}
\]

The velocity cancels the one-dimensional density of states. In the collector \(E_x=-eV+\hbar^2q^2/2m\). The constant does not affect the differential, so (4) holds there too, with \(q\) for \(k_x\). The collector's current \(J_R\) has the same form as \(J_L\), with

\[
f_R(E)=\frac1{1+e^{(E-\mu+eV)/k_BT}} .
\]

Because \(E_x\), \(\mathbf k_\parallel\) and \(D\) are common to the two directions, the difference is

\[
J=J_L-J_R=\frac{2e}{(2\pi)^3\hbar}\int_0^\infty dE_x\,D(E_x)\int d^2k_\parallel\,(f_L-f_R). \tag{5}
\]

No factor for an empty final state appears, since the occupation of a scattering state is set by the electrode that injects it. Inserting such factors would not change the net current:

\[
f_L(1-f_R)-f_R(1-f_L)=f_L-f_R .
\]

## 5. The transverse integral

The integrand of (5) depends on the magnitude of \(\mathbf k_\parallel\) alone. In polar coordinates, with \(d\varepsilon=(\hbar^2k_\parallel/m)\,dk_\parallel\),

\[
d^2k_\parallel\rightarrow 2\pi k_\parallel\,dk_\parallel=\frac{2\pi m}{\hbar^2}\,d\varepsilon .
\]

The prefactor becomes

\[
\frac{2e}{8\pi^3\hbar}\cdot\frac{2\pi m}{\hbar^2}=\frac{em}{2\pi^2\hbar^3}.
\]

What remains is the integral of a Fermi function over \(\varepsilon\) at fixed \(E_x\). Put \(u=(E_x+\varepsilon-\mu)/k_BT\), so that \(d\varepsilon=k_BT\,du\), and use

\[
\frac1{1+e^u}=\frac{e^{-u}}{1+e^{-u}}=-\frac{d}{du}\ln(1+e^{-u}).
\]

The logarithm vanishes as \(u\to\infty\). The lower limit \(u_0=(E_x-\mu)/k_BT\) gives

\[
\int_0^\infty f_L\,d\varepsilon=k_BT\ln\!\left(1+e^{(\mu-E_x)/k_BT}\right). \tag{6}
\]

The collector term is the same with \(\mu-eV\) for \(\mu\). Subtracting it gives (2), and with the prefactor, (1).

The logarithm has a direct meaning. A two-dimensional electron gas has \(m/\pi\hbar^2\) states per area and energy, spin included. Multiplying (6) by this number gives the sheet density \(n_L(E_x)\) of electrons that share the normal energy \(E_x\). Equation (1) then reads

\[
J=\frac{e}{2\pi\hbar}\int_0^\infty D\,(n_L-n_R)\,dE_x .
\]

Each normal energy acts as a one-dimensional channel, filled by all the transverse states that go with it.

## 6. Three limits

**Low temperature.** As \(T\to0\), \(k_BT\ln(1+e^{y/k_BT})\) tends to \(y\) for \(y>0\) and to zero for \(y<0\). Hence, for \(\mu>eV\),

\[
N=\begin{cases}eV,&0<E_x<\mu-eV\\ \mu-E_x,&\mu-eV<E_x<\mu\\ 0,&E_x>\mu .\end{cases}
\]

In the first range both electrodes have occupied transverse states, and the unbalanced part is a strip of width \(eV\). In the second range the collector supplies nothing.

**Small bias.** Write \(g(y)=k_BT\ln(1+e^{y/k_BT})\), so that \(N=g(\mu-E_x)-g(\mu-eV-E_x)\). For \(eV\ll k_BT\) this is \(eV\,g'(\mu-E_x)\). The derivative is

\[
g'(\mu-E_x)=\frac1{1+e^{(E_x-\mu)/k_BT}}=f_L(E_x).
\]

Since \(N\) is already of first order in \(V\), \(D\) may be replaced by its zero-bias value \(D_0\). The conductance per area is

\[
G=\frac{e^2m}{2\pi^2\hbar^3}\int_0^\infty D_0(E_x)\,f_L(E_x)\,dE_x . \tag{7}
\]

The Fermi function itself appears here, not its derivative. All normal energies below \(\mu\) contribute, because transverse energy can bring the total up to the Fermi level. In a warm electrode the thermal tail above \(\mu\) contributes too, and it can dominate where \(D_0\) rises steeply with energy.

**Thermionic emission.** Let \(D=0\) below a height \(\phi\) and \(D=1\) above it, with \(\phi-\mu\gg k_BT\). For \(E_x>\phi\) both exponentials in (2) are small, and \(\ln(1+z)\approx z\) gives

\[
N\approx k_BT\,e^{(\mu-E_x)/k_BT}\left(1-e^{-eV/k_BT}\right).
\]

Integrating from \(\phi\) supplies another factor \(k_BT\):

\[
J=A^*T^2e^{-(\phi-\mu)/k_BT}\left(1-e^{-eV/k_BT}\right),\qquad
A^*=\frac{emk_B^2}{2\pi^2\hbar^3}. \tag{8}
\]

This is Richardson's law. Tunnelling through the barrier and emission over it are thus two energy ranges of one integral, and adding a separate thermionic current to (1) would count it twice.

## 7. A worked barrier

Take one barrier with \(m=0.067\,m_0\) (\(m_0\) is the free-electron mass), normal barrier mass \(0.092\,m_0\), height 0.25 eV above the emitter band bottom, and thickness \(d=6\) nm. The electrodes hold \(10^{18}\) electrons per cm³, the temperature is 300 K, and the bias is 0.1 V. The bias falls linearly across the barrier, a field of 0.167 MV/cm. The transverse mass is first taken as \(0.067\,m_0\) everywhere.

The Fermi level follows from \(n=\pi^{-2}\int_0^\infty k^2f_L\,dk\). Solved numerically, this gives \(\mu=0.0419\) eV, with \(k_BT=0.02585\) eV.

For \(D\) the barrier is cut into 60 slices of width \(a\) and constant potential \(U\). With \(\varphi=\psi'/m_b\) and \(p^2=2m_b(E_x-U)/\hbar^2\), the solution is carried from the right face of a slice to its left face by

\[
\psi(x)=\cos(pa)\,\psi(x+a)-\frac{m_b}{p}\sin(pa)\,\varphi(x+a),
\]
\[
\varphi(x)=\frac p{m_b}\sin(pa)\,\psi(x+a)+\cos(pa)\,\varphi(x+a).
\]

Under the barrier \(p\) is imaginary and the same formulas hold. The start at the collector is \(\psi=1\), \(\varphi=iq/m\), a transmitted wave of unit amplitude. At the emitter the incident amplitude is \(A=\tfrac12[\psi+m\varphi/(ik)]\), and \(D=(q/k)/|A|^2\).

With energies in eV the prefactor of (1) is \(1.0843\times10^9\) A/(cm² eV²). At \(E_x=0.05\) eV the two exponents in (2) are \(-0.0081/0.02585=-0.313\) and \(-0.1081/0.02585=-4.18\), so

\[
N=0.02585\,[\ln(1.731)-\ln(1.0153)]\ \text{eV}=0.0138\ \text{eV}.
\]

With \(D=2.55\times10^{-3}\) and one more digit in \(N\), 0.01378 eV, the current per unit normal energy is \(1.0843\times10^9\times2.55\times10^{-3}\times0.01378=3.81\times10^4\) A/(cm² eV). Other energies give:

| \(E_x\) (eV) | \(D\) | \(N\) (eV) | \(dJ/dE_x\) (A/cm²/eV) |
|---|---|---|---|
| 0.02 | 9.42e-4 | 2.99e-2 | 3.05e4 |
| 0.05 | 2.55e-3 | 1.38e-2 | 3.81e4 |
| 0.10 | 9.18e-3 | 2.54e-3 | 2.53e4 |
| 0.15 | 3.15e-2 | 3.83e-4 | 1.31e4 |
| 0.20 | 1.17e-1 | 5.58e-5 | 7.06e3 |
| 0.25 | 4.47e-1 | 8.07e-6 | 3.91e3 |
| 0.30 | 9.50e-1 | 1.17e-6 | 1.20e3 |

Numerical quadrature over \(E_x\) gives

\[
J=4.97\times10^3\ \text{A/cm}^2 .
\]

## 8. Reading the numbers

**Which electrons carry the current.** From 0.02 to 0.25 eV, \(D\) grows about 470-fold while \(N\) falls about 3700-fold. Their product peaks at 0.047 eV, close to \(\mu\), but has a long upper tail. The mean normal energy of the current is 0.093 eV, twice the peak energy.

**The return current.** The emitter sends 5104 A/cm² and the collector 136 A/cm², a ratio of 0.027. For dilute electrons the ratio would be \(e^{-eV/k_BT}=0.021\). It is larger here because \(\ln(1+z)\) lies below \(z\), and more so at larger \(z\): filling of the states reduces the emitter's supply more than the collector's.

**Over the barrier.** Energies above 0.25 eV carry 3.1 % of \(J\), about 156 A/cm². For (8), \(A^*=8.05\) A/(cm² K²) and

\[
8.05\times300^2\times e^{-8.05}\times0.979\ \text{A/cm}^2=226\ \text{A/cm}^2 .
\]

The supply is the same in both figures. The difference is the wave reflection of electrons that pass above the top: \(D\) is 0.45 at the top and 0.95 at 0.30 eV, not 1.

**Temperature.** At 0.02 V the current is 958 A/cm² at 300 K. With \(\mu\) and \(D\) held fixed and the temperature in \(N\) set to 4.2 K, it is 191 A/cm². The factor of five comes from the supply alone: warm electrodes offer electrons at normal energies where the barrier is more transparent. At 0.1 V, with the density held fixed so that \(\mu\) moves to 0.0537 eV, cooling to 77 K lowers \(J\) to 1625 A/cm².

**Bias.** Equation (7) gives \(G=4.85\times10^4\) S/cm². The ratio \(J/V\) at finite bias is:

| \(V\) (V) | \(J\) (A/cm²) | \(J/V\) (S/cm²) |
|---|---|---|
| 0.02 | 958 | 4.79e4 |
| 0.05 | 2357 | 4.71e4 |
| 0.10 | 4968 | 4.97e4 |
| 0.20 | 15590 | 7.80e4 |

The rise at the end cannot come from the supply. At fixed \(E_x\), \(\partial^2N/\partial V^2=-e^2g''(\mu-eV-E_x)<0\), and \(N=0\) at \(V=0\), so \(N/V\) falls as \(V\) grows. The rise is therefore due to \(D\): relative to the emitter, bias lowers the potential throughout the barrier.

## 9. Beside a real barrier, and where the result fails

The parameters are rough typical values for n-type GaAs electrodes with an AlGaAs barrier of about 30 % aluminium. Several assumptions of the model are not met there. Each was changed alone, with everything else held fixed, and \(J\) recomputed at 300 K and 0.1 V.

**Transverse mass.** The barrier mass \(0.092\,m_0\) also applies to transverse motion. By (3) the barrier is lowered by \(0.27\,\varepsilon\), which is 7 meV at \(\varepsilon=k_BT\). The double integral over \(E_x\) and \(\varepsilon\) gives 1.25 times the current of (1), or \(6.2\times10^3\) A/cm².

**Bias lost in the electrodes.** Linear screening has the length \(\lambda=[\epsilon/(e^2\,\partial n/\partial\mu)]^{1/2}\), where \(\epsilon\) is the permittivity. With relative permittivity 12.9 throughout, \(\lambda=5.7\) nm. With equal permittivities the field enters each electrode at its barrier value \(F\) and decays as \(e^{-s/\lambda}\) with the depth \(s\). Its integral is the voltage \(F\lambda\) lost in each electrode, so \(V=F(d+2\lambda)\). The barrier keeps 34 % of the bias, its field is about a third of the value in Part 7, and the bands bend by 0.033 eV in each electrode. With this profile the current carried by normal energies \(E_x>0\) is multiplied by 1.17. If the local density is instead taken from the Fermi integral without linearising, the emitter bends by 0.031 eV, the collector by 0.035 eV, and the factor falls to 1.11. The bending is not small against \(\mu\), so this is a rough estimate; a self-consistent solution of the Poisson equation is the proper treatment.

**Energy-dependent barrier mass.** In a two-band description the normal mass at \(\mathbf k_\parallel=0\) becomes \(m_b[1+(E_x-U)/E_g]\). With a barrier gap \(E_g\) of roughly 1.8 eV it is lighter under the barrier. If this form is used for all electrons, the current is multiplied by 1.24. At finite \(\mathbf k_\parallel\) the mass depends on the total energy instead. Using \(m_b[1+(E-U)/E_g]\) for both normal and transverse motion combines this effect with the first and gives 1.43, less than the product 1.56. The GaAs electrodes are not parabolic either: with \(E(1+\alpha E)=\hbar^2k^2/2m\), \(\alpha\approx0.6\ \text{eV}^{-1}\) and the density fixed, \(\mu\) falls to 0.038 eV and the current by about 7 % (transverse barrier mass \(0.092\,m_0\) in both cases).

**Thickness.** A barrier thinner by one monolayer, 0.28 nm, carries about 1.3 times the current.

**Height.** The barrier height is itself a rough value. Lowering it by 0.02 eV multiplies the current by 1.68; raising it by 0.02 eV multiplies it by 0.61.

These factors act on the same transmission and need not multiply. Transverse mass, two-band barrier mass and linear screening together give about 1.7. The single effects range from about 10 to 30 %, and 0.02 eV in the height counts for more than any of them, so as far as these effects go the model gives the order of magnitude of the current, but not the digits printed above.

Other processes lie outside (1) and, apart from the last, were not sized:

- Phonons, impurities and rough interfaces change \(\mathbf k_\parallel\) or the energy, so \(E_x\) is no longer conserved.
- Defects in the barrier can open a path in two steps.
- Other conduction valleys of the barrier can carry current.
- Band bending in the emitter can bind electrons next to the barrier. They have discrete normal energies below the band bottom, which the integral from \(E_x=0\) leaves out. The linear screened profile above binds one such state, 1.3 meV below the band bottom. If scattering keeps it filled in equilibrium with the emitter, it adds about 380 A/cm², 8 % of the current of Part 7, on top of the factor 1.17.

If the collector has its own mass \(m_c\), equation (3) applies there as well, with \(U=-eV\) and \(m_t=m_c\). For \(m_c<m\) the effective collector bottom rises with \(\varepsilon\), so electrons with large transverse energy may find no propagating state. The double integral is then needed even if the barrier's transverse mass equals \(m\).
